# Electrostatic energy of a dication between two anions

## Problem

A point dication of charge $+2e$ sits at the origin in vacuum. Two monovalent anions, each a point charge $-e$, lie on opposite sides of it, on one straight line. Each anion is $r=0.6$ nm from the dication.

(a) Estimate the electrostatic energy by scaling.

(b) Calculate it exactly within the point-charge model, taking as zero the state in which all three ions are at rest and infinitely far from one another.

(c) Compare the two results, and find how far the answer can be trusted for a charged metal-oxide cage with two counter-anions, as in a tin-oxo resist.

Two points of wording matter. The distance 0.6 nm is measured from the dication to each anion, so the anions are 1.2 nm apart. The zero of energy refers to separated ions, not to neutral fragments. Turning the ions into neutral species would require electron transfer, whose energy is not part of this problem.

The algebra is in atomic units, where $e=1$ and $4\pi\varepsilon_0=1$. Two charges $q_1$ and $q_2$ at distance $s$ then have energy $q_1q_2/s$. To obtain electronvolts with lengths in nanometres, such an expression is multiplied by

$$\frac{e^2}{4\pi\varepsilon_0}=1.440\ \text{eV nm}.$$

## First estimate by scaling

The geometry contains one length, $r$. If every distance is multiplied by a factor $\lambda$, every Coulomb term is divided by $\lambda$, and so is their sum. The energy must therefore have the form

$$E=-\frac{C}{r},$$

where $C$ is a pure number fixed by the charges and the shape.

For a rough value of $C$, keep the contacts between nearest ions. Each has a charge product of magnitude $2\times1=2$, and there are two of them, so $C\approx4$. With $1.440/0.6=2.40$ eV as the value of $1/r$,

$$E_{\text{est}}=-\frac{4}{r}\approx-4\times2.40\ \text{eV}=-9.6\ \text{eV}.$$

The estimate leaves out the repulsion between the anions. That term is positive, so the exact energy must lie above $-9.6$ eV.

## Exact solution

### Sum over pairs

Three charges form three pairs, and each pair is counted once. The dication attracts each anion at distance $r$, and the anions repel each other at distance $2r$:

$$E=\frac{(2)(-1)}{r}+\frac{(2)(-1)}{r}+\frac{(-1)(-1)}{2r}.$$

Putting the terms over the common denominator $2r$ gives

$$E=\frac{-4-4+1}{2r}=-\frac{7}{2r}.$$

The numbers are

$$E=-4.80-4.80+1.20=-8.40\ \text{eV}.$$

This equals $-0.3087$ hartree, or $-810.5$ kJ per mole of three-ion units. The negative sign means that work must be supplied to pull the ions apart.

### The same energy from the work of assembly

The pair sum can be checked by building the arrangement one ion at a time. Let $s$ be the distance of the arriving anion from the dication. The outward force on the first anion is $-2/s^2$. An external agent that moves it slowly must balance this force, so its work is

$$W_1=-\int_\infty^r\left(-\frac{2}{s^2}\right)ds=\left[-\frac{2}{s}\right]_\infty^r=-\frac{2}{r}.$$

The second anion arrives from the opposite side. It is at distance $s$ from the dication and $s+r$ from the first anion, which repels it. Hence

$$W_2=-\int_\infty^r\left[-\frac{2}{s^2}+\frac{1}{(s+r)^2}\right]ds
=\left[-\frac{2}{s}+\frac{1}{s+r}\right]_\infty^r
=-\frac{2}{r}+\frac{1}{2r}=-\frac{3}{2r}.$$

The two works are $-4.80$ and $-3.60$ eV, and their sum is again $-8.40$ eV. Since the Coulomb force is conservative, the route does not matter. Numerical integration of the force gives $-3.60$ eV for the second anion whether it arrives along the axis, from the side or obliquely.

Read backwards, this is a separation in two stages. Removing one anion costs 3.60 eV, because the other anion helps to push it away. Removing the remaining anion costs 4.80 eV. So 8.40 eV is the cost of complete separation, not the cost of detaching one anion.

### A different charge at the centre

Let the central charge be $+Z$ instead of $+2$. Each attraction becomes $-Z/r$, and the repulsion stays the same:

$$E(Z)=-\frac{2Z}{r}+\frac{1}{2r}=-\frac{1}{r}\left(2Z-\frac12\right).$$

For $Z=2$ this returns $-7/(2r)$. If the centre captures one electron and the ions do not move, then $Z=1$ and

$$E(1)=-\frac{3}{2r}=-3.60\ \text{eV}.$$

Halving the central charge thus reduces the magnitude of the energy by more than half, since the anion repulsion is not reduced. The energy released or consumed by the electron capture itself is not included.

## Comparison of the estimate with the exact result

The scaling form is exact for this model, and the estimate differs in the coefficient: 4 instead of $7/2$. Relative to the magnitude of the exact result, the error is

$$\frac{4-7/2}{7/2}=\frac17\approx14\%.$$

It comes entirely from the missing repulsion of 1.20 eV. Because both energies vary as $1/r$, this relative error is the same at every distance.

Scaling also shows why the meaning of 0.6 nm had to be fixed. If it were the distance between the anions, each anion would be 0.3 nm from the dication. Halving all distances doubles the energy, to $-16.8$ eV.

A smaller uncertainty in distance matters too. Differentiation gives

$$\frac{dE}{dr}=\frac{7}{2r^2}=14.0\ \text{eV/nm}.$$

A change of 0.05 nm therefore shifts the energy by about 0.7 eV. The full formula gives $-9.16$ eV at 0.55 nm and $-7.75$ eV at 0.65 nm. The inward change has the larger effect because the slope steepens as $r$ decreases.

## Is the arrangement stable?

Keep both anions at distance $r$ from the dication, but bend the line by an angle $\delta$. The angle between the two arms is then $\pi-\delta$, and the distance between the anions is

$$2r\sin\frac{\pi-\delta}{2}=2r\cos\frac{\delta}{2}.$$

The attractions do not change, so the cost of bending is

$$\Delta E(\delta)=\frac{1}{2r}\left[\frac{1}{\cos(\delta/2)}-1\right]\approx\frac{\delta^2}{16r}.$$

The last form uses $1/\cos x\approx1+x^2/2$ for small $x$. The cost is positive for any bend, so the straight line has the lowest energy at fixed arm lengths.

The arm lengths themselves are not held by Coulomb forces. Since $dE/dr$ is positive, shrinking the arrangement lowers its energy, and point charges would collapse. In real ions, short-range repulsion between electron clouds prevents this. The value $r=0.6$ nm is thus an input, not a prediction of the model.

## What the model leaves out in a resist

A tin-oxo cage resist contains a doubly charged organotin cage with counter-anions near its two poles. A cage-to-anion distance of 0.6 nm is a rough value for such a unit, and the cage is not small compared with it. The parameters below are likewise rough or illustrative. Each effect is estimated separately at fixed $r$. The shifts should not be added into a corrected energy, because the effects influence one another.

### The surrounding film

Of the effects sized here, this is the largest. Consider an ion of charge $q$ in a small spherical cavity of radius $c$, inside a uniform medium of relative permittivity $\varepsilon$. Let $q_b$ be the bound charge on the cavity wall. The field just outside the wall is $(q+q_b)/c^2$, and the polarization of the medium is $(\varepsilon-1)/(4\pi)$ times this field. An outward polarization leaves the opposite charge on the wall:

$$q_b=-4\pi c^2\,\frac{\varepsilon-1}{4\pi}\,\frac{q+q_b}{c^2}=-(\varepsilon-1)(q+q_b).$$

Adding $q$ to both sides and collecting $q+q_b$ gives $\varepsilon(q+q_b)=q$, so $q+q_b=q/\varepsilon$. The potential that each ion produces at the others is divided by $\varepsilon$, and so is every pair energy. For $\varepsilon=3$,

$$E_{\text{medium}}=\frac{-8.40}{3}=-2.80\ \text{eV}.$$

This is a free energy relative to ions far apart within the film, while $-8.40$ eV is relative to ions far apart in vacuum. The free energy gained when the separate ions are brought from vacuum into the film is not included. At a distance of 0.6 nm a uniform medium is itself a crude picture, since much of the space between the charges belongs to the cage. The value $-2.80$ eV illustrates screening in this idealized medium and should not be read as the energy in a real film, which also depends on the space the ions occupy.

### The shape of the cage charge

Suppose first that the charge $+2$ is spread evenly over a sphere of radius $a<r$. With $u$ the cosine of the polar angle, the potential per unit charge at the anion is

$$\frac12\int_{-1}^{1}\frac{du}{\sqrt{r^2+a^2-2rau}}=\frac{(r+a)-(r-a)}{2ra}=\frac1r.$$

This equals the potential of a point charge, so size alone does not change the result.

A non-spherical charge can change it. Put $+1$ at each of two points $\pm b$ on the axis. The attraction felt by both anions together becomes

$$-2\left(\frac{1}{r-b}+\frac{1}{r+b}\right)=-\frac{4r}{r^2-b^2}.$$

For $b=0.2$ nm the attraction grows from $-9.60$ to $-10.80$ eV, a shift of $-1.20$ eV. The repulsion between the two halves of the cage charge is left out because it is also present after separation. Charge placed on an equatorial ring would act in the opposite direction, since every part of the ring is farther than $r$ from the anions.

### Short-range repulsion

Represent the energy of the contact repulsion by $B/r^n$. If the chosen $r$ is the equilibrium distance, the total slope vanishes there:

$$\frac{7}{2r^2}-\frac{nB}{r^{n+1}}=0,\qquad\text{so}\qquad \frac{B}{r^n}=\frac{7}{2nr}.$$

The total energy is then

$$-\frac{7}{2r}+\frac{7}{2nr}=-\frac{7}{2r}\left(1-\frac1n\right).$$

With the assumed exponent $n=9$, the shift is $8.40/9=+0.93$ eV. A steeper repulsion would give a smaller shift.

### Polarization of the cage

At opposite points of the cage, the total fields of the two anions are equal in size and opposite in direction. A cage with a centre of inversion at the origin therefore acquires no dipole. The anions still repel the cage's electrons, pushing them from the poles towards the equator. A generous estimate treats the cage as an isolated conducting sphere of radius $a$.

For an anion at distance $r$ from the centre, place an image charge $+a/r$ on the same ray at distance $a^2/r$. A surface point at angle $\theta$ from this ray has squared distance from the image

$$a^2+\frac{a^4}{r^2}-\frac{2a^3}{r}\cos\theta=\frac{a^2}{r^2}\left(r^2+a^2-2ar\cos\theta\right).$$

Its distance from the image is therefore $a/r$ times its distance from the anion. The two potentials cancel all over the surface. A charge $-2a/r$ at the centre keeps the total induced charge at zero and leaves the surface at one common potential. The induced charges produce at each anion the potential

$$\varphi=\frac ar\left[\frac{1}{r-a^2/r}+\frac{1}{r+a^2/r}-\frac2r\right].$$

The first two fractions add to $2r^3/(r^4-a^4)$. Subtracting $2/r$ leaves $2a^4/[r(r^4-a^4)]$, and hence

$$\varphi=\frac{2a^5}{r^2(r^4-a^4)}.$$

An induced charge distribution grows in proportion to the field that creates it, so its energy carries a factor $1/2$. With two anions of charge $-1$,

$$E_{\text{cage}}=\frac12\times2\times(-1)\,\varphi=-\frac{2a^5}{r^2(r^4-a^4)}.$$

For $a=0.4$ nm this is $-0.79$ eV. It depends strongly on $a$ and fails as the surface approaches the anions.

### Polarization of the anions

At each anion the dication's field is partly cancelled by that of the other anion. The magnitude is

$$F=\frac{2}{r^2}-\frac{1}{(2r)^2}=\frac{7}{4r^2},$$

which is 70 MV/cm. An induced dipole $p$ has energy $-pF$ in this field and costs $p^2/(2\alpha)$ to create, where $\alpha$ is the polarizability. The sum is lowest at $p=\alpha F$, where it equals $-\alpha F^2/2$. For two anions the shift is $-\alpha F^2$. A polarizability volume of 0.004 nm³ gives $-0.14$ eV.

This treats the field as uniform over each anion and neglects the coupling of the two dipoles. A spring model includes the coupling, and also the change of the field along the small displacement of the charge, though not the distortion of an extended electron cloud. Each anion has a fixed core of charge $+9$ and a shell of charge $-10$, tied together by a spring of constant $100/\alpha$. Minimizing its energy again gives $-0.14$ eV.

### A neighbouring unit and thermal bending

Place a second, parallel unit beside the first at distance $d$. Ions at equal heights contribute $(1+4+1)/d$. Four pairs differ in height by $r$ and have charge product $-2$. Two anion pairs differ in height by $2r$. The interaction is

$$E_{\text{nb}}=\frac6d-\frac{8}{\sqrt{d^2+r^2}}+\frac{2}{\sqrt{d^2+4r^2}}.$$

For $d=1.2$ nm it is $+0.31$ eV. The size of the interaction, and even its sign, depends on how the two units are placed. A film has many neighbours in other positions and orientations, so this value is an example for one arrangement, not the sum for a solid.

Temperature has a smaller effect. A bend can occur in two perpendicular directions. In the small-angle form each contributes $kT/2$ on average, giving $kT=0.026$ eV at 298 K. Averaging the full bending cost over directions, with arm lengths fixed, gives 0.024 eV. The root-mean-square bend is about 23 degrees. The unit is therefore far from rigid in this model, although bending hardly changes its mean energy.

### Reading the result for the resist

For three point ions in vacuum, $-8.40$ eV follows directly from Coulomb's law. For a cage in a film, the assumption that fails most seriously, among those examined here, is the vacuum: in the uniform-medium estimate, the cost of separating the ions completely falls from 8.40 eV in vacuum to 2.80 eV within the film. The cage's charge distribution, its polarization and the contact repulsion each matter at the level of about 1 eV for the parameters used here. The vacuum result should therefore not be read as the energy needed to release an anion during exposure. That process also depends on electron transfer and bond breaking, which this model does not describe. The main values are collected in the numerical output below.

## Numbers as computed

```
MAIN RESULT
dication-anion distance r: 0.60 nm
anion-anion distance: 1.20 nm
e^2/(4 pi eps0): 1.43996 eV nm
each attraction: -4.800 eV
both attractions: -9.600 eV
anion-anion repulsion: 1.200 eV
total energy: -8.400 eV
total energy: -0.3087 hartree
r in atomic units: 11.338 bohr
total energy: -810.5 kJ/mol
CHECK BY ASSEMBLY (force integrals)
work for first anion: -4.800 eV
work for second anion, along axis: -3.600 eV
work for second anion, from the side: -3.600 eV
work for second anion, oblique: -3.600 eV
READING AND SENSITIVITY
energy if 0.6 nm were anion-anion: -16.800 eV
slope dE/dr: 14.00 eV/nm
energy at r = 0.55 nm: -9.163 eV
energy at r = 0.65 nm: -7.754 eV
NEGLECTED EFFECTS (rough parameters)
relative permittivity of film: 3.0
energy in uniform medium: -2.800 eV
shift from medium: +5.600 eV
polar lobe position b: 0.20 nm
shift from polar lobes: -1.200 eV
repulsion exponent n: 9
shift from short-range repulsion: +0.933 eV
conducting-sphere radius a: 0.40 nm
shift from cage polarization: -0.788 eV
anion polarizability volume: 0.0040 nm^3
field at each anion: 70.0 MV/cm
shift, both anions polarized: -0.136 eV
same shift from spring model: -0.136 eV
neighbour spacing d: 1.20 nm
energy with one neighbour: +0.311 eV
temperature: 298 K
kT: 0.0257 eV
mean thermal bending energy: +0.0242 eV
rms thermal bend: 22.6 degrees
```
